# Why unit initial sticking does not guarantee complete condensation: a program that tests the result

```python
"""
Result under test: molecules that all stick on arrival (s0 = 1) need not all
condense. Between absorbing steps a distance L apart the condensed fraction is
    eta = (2 xs / L) tanh(L / (2 xs)),   xs = sqrt(D tau).
Symbols: D adatom diffusion coefficient, tau mean time before desorption,
xs diffusion length before desorption, F flux per site, h hop rate in each
lattice direction, a hop length. Adatom densities in the lattice solvers are
in units of F*tau. Energies in eV, lengths in nm, times in s.
The example uses rough PbTe(001) material data with round model barriers and one
round prefactor for hopping and desorption. Its eta is not a prediction for real
PbTe: a larger desorption prefactor would shorten xs and lower eta strongly.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded, expm
from scipy.optimize import minimize_scalar, brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import iv, kv

k_B = const.k / const.e


def eta_formula(width, xs):
    return 2 * xs / width * np.tanh(width / (2 * xs))


def lattice_terrace(n_sites, hop_tau, edge_factor=1.0, edge_density=0.0):
    """Balance equations on the sites between two steps.
    Returns condensed fraction (by counting desorption) and densities."""
    m = n_sites - 1
    bands = np.zeros((3, m))
    bands[0, 1:] = -hop_tau
    bands[2, :-1] = -hop_tau
    bands[1, :] = 1 + 2 * hop_tau
    source = np.ones(m)
    for end in (0, -1):
        bands[1, end] += (edge_factor - 1) * hop_tau
        source[end] += edge_factor * hop_tau * edge_density
    density = solve_banded((1, 1), bands, source)
    return 1 - (density.sum() + edge_density) / n_sites, density


# ---------------- inputs ----------------
T = 650.0                 # K
lattice_const = 0.646     # nm, rough
E_ads, E_hop = 1.0, 0.5   # eV, round model values
nu = 1.0e13               # 1/s, round model value
F = 1.0                   # monolayers per second
N = 220                   # terrace width in hop lengths
E_sub = 2.3               # eV per molecule, rough
p_vap_torr = 1.0e-7       # Torr at 650 K, rough
barrier_extra = 0.1       # eV, trial attachment barrier

kT = k_B * T
a = lattice_const / np.sqrt(2)
L = N * a
tau = np.exp(E_ads / kT) / nu
h = nu * np.exp(-E_hop / kT)
D = a**2 * h
xs = np.sqrt(D * tau)
hop_tau = h * tau
eta = eta_formula(L, xs)

# ---------------- terrace: lattice against continuum ----------------
eta_lat, dens = lattice_terrace(N, hop_tau)
assert abs(eta_lat - eta) < 1e-4
x = a * np.arange(1, N)
p_formula = np.cosh((x - L / 2) / xs) / np.cosh(L / (2 * xs))
assert np.max(np.abs((1 - dens) - p_formula)) < 1e-4
p_mid = 1 / np.cosh(L / (2 * xs))
n_mid = F * tau * (1 - p_mid)
assert abs(xs / (a * np.exp((E_ads - E_hop) / (2 * kT))) - 1) < 1e-10

# narrow and wide limits, from the lattice
narrow = 22
loss_narrow = 1 - lattice_terrace(narrow, hop_tau)[0]
assert abs(loss_narrow / ((narrow * a)**2 / (12 * xs**2)) - 1) < 0.02
wide = 2000
assert abs(lattice_terrace(wide, hop_tau)[0] / (2 * xs / (wide * a)) - 1) < 1e-3

# mean arrival time without desorption, from its own lattice equation
bands = np.zeros((3, N - 1))
bands[0, 1:] = bands[2, :-1] = -h
bands[1, :] = 2 * h
arrival_mean = solve_banded((1, 1), bands, np.ones(N - 1)).sum() / N
assert abs(arrival_mean / (L**2 / (12 * D)) - 1) < 1e-3
assert 1 - eta_lat <= arrival_mean / tau

# ---------------- random walk with individual desorption clocks ----------------
rng = np.random.default_rng(12)
walkers, N_mc = 60000, 40
hop_tau_mc = hop_tau * (N_mc / N)**2      # keeps L/xs of the example
start = rng.integers(0, N_mc, walkers)
hops = np.zeros(walkers, dtype=int)
alive = np.flatnonzero(start > 0)
pos = start[alive]
count = 0
while alive.size:
    count += 1
    pos = pos + 2 * rng.integers(0, 2, pos.size) - 1
    done = (pos == 0) | (pos == N_mc)
    hops[alive[done]] = count
    alive, pos = alive[~done], pos[~done]
arrival = np.zeros(walkers)               # in units of tau
moved = hops > 0
arrival[moved] = rng.gamma(hops[moved]) / (2 * hop_tau_mc)
eta_mc = np.mean(arrival < rng.exponential(size=walkers))
eta_laplace = np.mean(np.exp(-arrival))
mc_error = np.sqrt(eta_mc * (1 - eta_mc) / walkers)
# four standard errors plus the small lattice correction
assert abs(eta_mc - eta) < 4 * mc_error + 1e-3
assert abs(eta_laplace - eta) < 4 * mc_error + 1e-3

# ---------------- early uptake of an initially empty terrace ----------------
odd = np.arange(1, 4001, 2)
lam = odd**2 * np.pi**2 * xs**2 / L**2


def uptake(t_over_tau):
    decay = 1 - np.exp(-(1 + lam) * t_over_tau)
    return 1 - np.sum(8 / (np.pi**2 * odd**2) * decay / (1 + lam))


rate = (np.diag(np.full(N - 1, 1 + 2 * hop_tau))
        - hop_tau * (np.eye(N - 1, k=1) + np.eye(N - 1, k=-1)))
times = (0.01, 0.1, 1.0, 5.0)
for t in times:
    n_t = dens - expm(-rate * t) @ dens
    assert abs(1 - n_t.sum() / N - uptake(t)) < 5e-4
assert abs(uptake(50.0) - eta) < 1e-6

# ---------------- absorbing islands on a periodic square lattice ----------------
r_isl = 11
ring = diags([np.ones(N - 1), np.ones(N - 1)], [1, -1], format="lil")
ring[0, N - 1] = ring[N - 1, 0] = 1
ring = ring.tocsr()
one = identity(N, format="csr")
neighbours = kron(ring, one) + kron(one, ring)
matrix = ((1 + 4 * hop_tau) * identity(N * N) - hop_tau * neighbours).tocsr()
ix, iy = np.meshgrid(np.arange(N) - N // 2, np.arange(N) - N // 2)
free = np.flatnonzero((ix**2 + iy**2 > r_isl**2).ravel())
n_isl = spsolve(matrix[free][:, free].tocsc(), np.ones(free.size))
eta_isl = 1 - n_isl.sum() / N**2
# radial continuum solution in a disc of the same cell area
ra, rc = r_isl * a / xs, L / np.sqrt(np.pi) / xs
current = ((iv(1, rc) * kv(1, ra) - kv(1, rc) * iv(1, ra))
           / (iv(0, ra) * kv(1, rc) + kv(0, ra) * iv(1, rc)))
eta_radial = (ra / rc)**2 + 2 * ra / rc**2 * current
# tolerance: ragged lattice edge of the island and square shape of the cell
assert abs(eta_isl - eta_radial) < 0.02
assert eta_isl < 1

# ---------------- neglected effects ----------------
mass = (207.2 + 127.6) * const.atomic_mass
vapour_flux = p_vap_torr * const.torr / np.sqrt(2 * np.pi * mass * const.k * T)
F_eq = vapour_flux * (a * 1e-9)**2        # monolayers per second
alpha_detach = eta * (1 - F_eq / F)
assert abs(lattice_terrace(N, hop_tau, edge_density=F_eq / F)[0]
           - alpha_detach) < 1e-3

d_kin = a * (np.exp(barrier_extra / kT) - 1)
eta_barrier = eta / (1 + d_kin / xs * np.tanh(L / (2 * xs)))
assert abs(lattice_terrace(N, hop_tau, edge_factor=np.exp(-barrier_extra / kT))[0]
           - eta_barrier) < 1e-3

step_speed = F * eta * L
peclet = step_speed * L / D

S_mid = (n_mid + F_eq * tau * p_mid) / (F_eq * tau)
drive = kT * np.log(S_mid)
gamma = (E_sub - E_ads) / 4               # two lateral bonds at a kink


def nucleation_barrier(edge_energy):
    return 4 * edge_energy**2 / drive


def nuclei_per_layer(edge_energy):
    side = 2 * edge_energy / drive
    per_site = 4 * side * h * n_mid * np.exp(-nucleation_barrier(edge_energy) / kT)
    return per_site * N**2 / (eta * F)


top = minimize_scalar(lambda s: s**2 * drive - 4 * s * gamma,
                      bounds=(0, 50), method="bounded")
assert abs(-top.fun / nucleation_barrier(gamma) - 1) < 1e-6
gamma_limit = brentq(lambda g: np.log(nuclei_per_layer(g)), 0.1, 0.6)

# ---------------- dependence on temperature ----------------
table = []
for temp in (550.0, 600.0, 650.0, 700.0):
    kt = k_B * temp
    ratio = np.exp((E_ads - E_hop) / kt)
    value = eta_formula(L, a * np.sqrt(ratio))
    assert abs(lattice_terrace(N, ratio)[0] - value) < 2e-4
    table.append((temp, np.exp(E_ads / kt) / nu, a * np.sqrt(ratio), value))
assert all(table[i][3] > table[i + 1][3] for i in range(3))

# ---------------- output ----------------
print(f"temperature = {T:.0f} K, kT = {kT:.5f} eV")
print(f"lattice constant (rough) = {lattice_const:.3f} nm")
print(f"hop length a = {a:.4f} nm")
print(f"adsorption energy = {E_ads:.2f} eV, hop barrier = {E_hop:.2f} eV")
print(f"attempt frequency = {nu:.1e} 1/s")
print(f"flux F = {F:.2f} monolayer/s")
print(f"terrace width L = {L:.2f} nm = {N} hop lengths")
print(f"residence time tau = {tau:.3e} s")
print(f"hop rate per direction h = {h:.3e} 1/s")
print(f"diffusion coefficient D = {D:.3e} nm^2/s")
print(f"diffusion length xs = {xs:.2f} nm")
print(f"L/(2 xs) = {L/(2*xs):.4f}, tanh = {np.tanh(L/(2*xs)):.4f}")
print(f"condensed fraction eta, formula = {eta:.4f}")
print(f"condensed fraction eta, lattice = {eta_lat:.4f}")
print(f"random walk = {eta_mc:.4f} +- {mc_error:.4f}")
print(f"random walk, mean exp(-T/tau) = {eta_laplace:.4f}")
print(f"desorbed fraction = {1-eta:.4f}")
print(f"capture probability at mid-terrace = {p_mid:.4f}")
print(f"adatoms per site at mid-terrace = {n_mid:.3e}")
print(f"mean arrival time without desorption = {arrival_mean:.3e} s")
print(f"mean arrival time / tau = {arrival_mean/tau:.4f}")
layer = lattice_const / 2
print(f"layer thickness = {layer:.3f} nm")
print(f"growth rate if all condensed = {F*layer:.4f} nm/s")
print(f"growth rate with desorption = {eta*F*layer:.4f} nm/s")
for t in times:
    print(f"net uptake / flux at t = {t:.2f} tau: {uptake(t):.4f}")
for sites in (22, 220, 2000):
    w = sites * a
    print(f"L = {w:.1f} nm: eta = {eta_formula(w, xs):.4f}")
for temp, t_res, length, value in table:
    print(f"T = {temp:.0f} K: tau = {t_res:.2e} s, xs = {length:.1f} nm, "
          f"eta = {value:.4f}")
print(f"island radius = {r_isl*a:.2f} nm, island spacing = {L:.1f} nm")
print(f"islands: condensed fraction, lattice = {eta_isl:.4f}")
print(f"islands: condensed fraction, radial = {eta_radial:.4f}")
print(f"vapour pressure (rough) = {p_vap_torr:.1e} Torr")
print(f"equilibrium flux Feq = {F_eq:.4f} monolayer/s")
print(f"alpha with step detachment = {alpha_detach:.4f}")
print(f"extra attachment barrier = {barrier_extra:.2f} eV")
print(f"attachment length d = {d_kin:.2f} nm")
print(f"eta with attachment barrier at both steps = {eta_barrier:.4f}")
print(f"step speed = {step_speed:.2f} nm/s")
print(f"step speed * L / D = {peclet:.2e}")
print(f"sublimation energy (rough) = {E_sub:.2f} eV")
print(f"mid-terrace supersaturation ratio S = {S_mid:.1f}")
print(f"edge energy per site, bond count = {gamma:.3f} eV")
print(f"nucleation barrier = {nucleation_barrier(gamma):.2f} eV")
print(f"nuclei per L x L area per layer (bond-count edge energy and vapour-pressure S are inconsistent; does not rule out nucleation) = {nuclei_per_layer(gamma):.1e}")
print(f"edge energy giving one nucleus (rough continuum estimate) = {gamma_limit:.3f} eV")
print("checks complete")
```

Printed output:

```
temperature = 650 K, kT = 0.05601 eV
lattice constant (rough) = 0.646 nm
hop length a = 0.4568 nm
adsorption energy = 1.00 eV, hop barrier = 0.50 eV
attempt frequency = 1.0e+13 1/s
flux F = 1.00 monolayer/s
terrace width L = 100.49 nm = 220 hop lengths
residence time tau = 5.669e-06 s
hop rate per direction h = 1.328e+09 1/s
diffusion coefficient D = 2.771e+08 nm^2/s
diffusion length xs = 39.64 nm
L/(2 xs) = 1.2677, tanh = 0.8532
condensed fraction eta, formula = 0.6730
condensed fraction eta, lattice = 0.6730
random walk = 0.6737 +- 0.0019
random walk, mean exp(-T/tau) = 0.6729
desorbed fraction = 0.3270
capture probability at mid-terrace = 0.5216
adatoms per site at mid-terrace = 2.712e-06
mean arrival time without desorption = 3.037e-06 s
mean arrival time / tau = 0.5357
layer thickness = 0.323 nm
growth rate if all condensed = 0.3230 nm/s
growth rate with desorption = 0.2174 nm/s
net uptake / flux at t = 0.01 tau: 0.9906
net uptake / flux at t = 0.10 tau: 0.9225
net uptake / flux at t = 1.00 tau: 0.6983
net uptake / flux at t = 5.00 tau: 0.6730
L = 10.0 nm: eta = 0.9947
L = 100.5 nm: eta = 0.6730
L = 913.6 nm: eta = 0.0868
T = 550 K: tau = 1.46e-04 s, xs = 89.2 nm, eta = 0.9062
T = 600 K: tau = 2.51e-05 s, xs = 57.5 nm, eta = 0.8048
T = 650 K: tau = 5.67e-06 s, xs = 39.6 nm, eta = 0.6730
T = 700 K: tau = 1.58e-06 s, xs = 28.8 nm, eta = 0.5395
island radius = 5.02 nm, island spacing = 100.5 nm
islands: condensed fraction, lattice = 0.3787
islands: condensed fraction, radial = 0.3847
vapour pressure (rough) = 1.0e-07 Torr
equilibrium flux Feq = 0.0157 monolayer/s
alpha with step detachment = 0.6624
extra attachment barrier = 0.10 eV
attachment length d = 2.27 nm
eta with attachment barrier at both steps = 0.6417
step speed = 67.63 nm/s
step speed * L / D = 2.45e-05
sublimation energy (rough) = 2.30 eV
mid-terrace supersaturation ratio S = 31.0
edge energy per site, bond count = 0.325 eV
nucleation barrier = 2.20 eV
nuclei per L x L area per layer (bond-count edge energy and vapour-pressure S are inconsistent; does not rule out nucleation) = 3.2e-08
edge energy giving one nucleus (rough continuum estimate) = 0.242 eV
checks complete
```
